\section*{One-electron spectra of twisted tubes from a single repeating piece, part 2}

The one-electron spectrum of a twisted tube or wire is to be computed on one copy of its smallest repeating piece. Rydberg atomic units are used (bohr, Ry), with $H=-\nabla^2+V(\mathbf x)$ and $V$ real, bounded and local. In cylindrical coordinates $(r,\phi,z)$, $V$ is invariant under $C$, a turn by $2\pi/N$ about the axis, and $S$, a turn by $2\pi\alpha$ with a rise $\tau>0$. These commute and generate the group $G$ of elements $S^aC^b$, $a\in\mathbb Z$, $b=0,\dots,N-1$. The electron lives in $\Omega$: $r_-\le r\le r_+$, all $\phi$ and $z$, with $\psi=0$ on both walls and, until the axis is treated, $r_->0$. The helical coordinates are
\begin{equation}
\theta_1=\frac z\tau,\qquad \theta_2=\frac{\phi}{2\pi}-\alpha\frac z\tau,
\qquad\text{so that}\qquad \phi=2\pi(\alpha\theta_1+\theta_2),\quad z=\tau\theta_1 .
\label{eq:coords}
\end{equation}
$H$ is equivalent to blocks $H(\eta,\nu)$, with $\eta$ real modulo 1 and $\nu=0,\dots,N-1$, on the fundamental domain $D=[r_-,r_+]\times[0,1)\times[0,1/N)$, whose images under $G$ tile $\Omega$. With $\partial_i=\partial/\partial\theta_i$,
\begin{equation}
\nabla^2=\partial_r^2+\frac1r\partial_r+\frac1{\tau^2}\partial_1^2-\frac{2\alpha}{\tau^2}\partial_1\partial_2+c(r)\,\partial_2^2,
\qquad c(r)=\frac{\alpha^2}{\tau^2}+\frac1{4\pi^2r^2},
\label{eq:lap}
\end{equation}
and $\psi$ and its first derivatives obey
\begin{align}
\psi(r,\theta_1+1,\theta_2)&=e^{2\pi i\eta}\,\psi(r,\theta_1,\theta_2),\label{eq:bc1}\\
\psi(r,\theta_1,\theta_2+1/N)&=e^{2\pi i\nu/N}\,\psi(r,\theta_1,\theta_2).\label{eq:bc2}
\end{align}
A first derivation used the unitary operators $(T_g\psi)(\mathbf x)=\psi(g\mathbf x)$, which commute with $H$. With $\chi_{\eta\nu}(a,b)=e^{2\pi i(a\eta+b\nu/N)}$ it found
\begin{equation}
\psi_{\eta\nu}(\mathbf x)=\frac1N\sum_{a\in\mathbb Z}\sum_{b=0}^{N-1}\chi_{\eta\nu}(a,b)^*\,\psi(S^aC^b\mathbf x),
\label{eq:proj}
\end{equation}
\begin{equation}
\langle f|H|h\rangle_\Omega=N\sum_\nu\int_0^1\langle f_{\eta\nu}|H h_{\eta\nu}\rangle_D\,d\eta ,
\label{eq:direct}
\end{equation}
using
\begin{equation}
\int_0^1e^{-2\pi ia\eta}\,d\eta=\delta_{a0},\qquad \sum_{\nu=0}^{N-1}e^{-2\pi ib\nu/N}=N\,\delta_{b0}\quad(b \bmod N).
\label{eq:orth}
\end{equation}
For the cyclic part alone, $P_\nu=N^{-1}\sum_be^{-2\pi i\nu b/N}T_C^b$ is a projector. A reduced model, the ring $r=R$, $z=0$, keeps only $\phi$. The second derivation, which now follows, starts from cylindrical waves and a selection rule.

\subsection{The kinetic operator on a wave}

This route does not use group operators, a tiling or a metric. From $\partial_x=\cos\phi\,\partial_r-r^{-1}\sin\phi\,\partial_\phi$ and $\partial_y=\sin\phi\,\partial_r+r^{-1}\cos\phi\,\partial_\phi$ one has $\partial_x\pm i\partial_y=e^{\pm i\phi}(\partial_r\pm ir^{-1}\partial_\phi)$. Since $\partial_\phi(e^{i\phi}X)=e^{i\phi}(iX+\partial_\phi X)$,
\begin{align}
\partial_x^2+\partial_y^2&=e^{-i\phi}\Big(\partial_r-\frac ir\partial_\phi\Big)e^{i\phi}\Big(\partial_r+\frac ir\partial_\phi\Big)
=\Big(\partial_r+\frac1r-\frac ir\partial_\phi\Big)\Big(\partial_r+\frac ir\partial_\phi\Big)\nonumber\\
&=\partial_r^2+\Big(-\frac i{r^2}\partial_\phi+\frac ir\partial_r\partial_\phi\Big)+\frac1r\partial_r+\frac i{r^2}\partial_\phi-\frac ir\partial_\phi\partial_r+\frac1{r^2}\partial_\phi^2\nonumber\\
&=\partial_r^2+\frac1r\partial_r+\frac1{r^2}\partial_\phi^2 .
\end{align}
Any square-integrable state on $\Omega$ has a Fourier series in $\phi$ and a Fourier integral in $z$,
\begin{equation}
\psi=\sum_{m\in\mathbb Z}\int_{-\infty}^\infty dk\;A_m(r,k)\,e^{im\phi}e^{ikz},
\label{eq:expand}
\end{equation}
and on one term
\begin{equation}
-\nabla^2\big[A\,e^{im\phi+ikz}\big]=\Big[-A''-\frac{A'}r+\Big(\frac{m^2}{r^2}+k^2\Big)A\Big]e^{im\phi+ikz}.
\label{eq:kinwave}
\end{equation}
The kinetic energy conserves $m$ and $k$ separately. Only $V$ can change them.

\subsection{Fourier content of the potential}

Expand $V=\sum_\mu V_\mu(r,z)e^{i\mu\phi}$. Invariance under $C$ requires $V_\mu(e^{2\pi i\mu/N}-1)=0$ for each $\mu$, because Fourier coefficients are unique, so only $\mu=Nl$ survives. Invariance under $S$ requires
\begin{equation}
V_\mu(r,z+\tau)\,e^{2\pi i\mu\alpha}=V_\mu(r,z).
\end{equation}
The function $\tilde V_\mu(z)=V_\mu(z)e^{2\pi i\mu\alpha z/\tau}$ then satisfies $\tilde V_\mu(z+\tau)=V_\mu(z+\tau)e^{2\pi i\mu\alpha}e^{2\pi i\mu\alpha z/\tau}=\tilde V_\mu(z)$. It is periodic with period $\tau$ and has a series in $e^{2\pi isz/\tau}$. Thus
\begin{equation}
V=\sum_{s,l}V_{sl}(r)\,e^{iNl\phi}\,e^{2\pi i(s-\alpha Nl)z/\tau},\qquad V_{sl}^*=V_{-s,-l},
\label{eq:Vser}
\end{equation}
the last relation expressing that $V$ is real. For irrational $\alpha$ the wave numbers $2\pi(s-\alpha Nl)/\tau$ are dense on the line, which is the Fourier-space form of the statement that no translational cell exists.

\subsection{Conserved labels}

Multiplying a wave $(m,k)$ by the term $(s,l)$ produces the wave
\begin{equation}
m'=m+Nl,\qquad k'=k+\frac{2\pi}\tau(s-\alpha Nl).
\end{equation}
The residue of $m$ modulo $N$ is unchanged. The shift of $k$ contains the awkward piece $-\alpha Nl=-\alpha(m'-m)$, which is removed by adding $\alpha m$:
\begin{equation}
\frac{k'\tau}{2\pi}+\alpha m'=\frac{k\tau}{2\pi}+s-\alpha Nl+\alpha m+\alpha Nl=\Big(\frac{k\tau}{2\pi}+\alpha m\Big)+s .
\end{equation}
This combination changes by an integer, so its fractional part is conserved. Write
\begin{equation}
m=\nu+Nl,\qquad \frac{k\tau}{2\pi}+\alpha m=\eta+n,\qquad\text{that is}\qquad k=\frac{2\pi}\tau(\eta+n-\alpha m),
\label{eq:k}
\end{equation}
with $0\le\nu<N$, $0\le\eta<1$ and integers $l,n$. For each $m$ the map from $k$ to $(\eta,n)$ is one-to-one, with $dk=(2\pi/\tau)d\eta$, so \eqref{eq:expand} regroups without loss into
\begin{equation}
\psi=\sum_\nu\int_0^1d\eta\;\psi_{\eta\nu},\qquad \psi_{\eta\nu}=\sum_{n,l}B_{nl}(r)\,e^{im\phi+ikz},\qquad B_{nl}=\frac{2\pi}\tau A_m(r,k),
\end{equation}
and $H$ maps each $\psi_{\eta\nu}$ to a function with the same labels. The label $\eta$ is a mixture of linear and angular momentum along the axis; neither is conserved alone.

\subsection{Coordinates, boundary conditions and Laplacian}

Insert \eqref{eq:k} into the phase and collect the coefficients of $\eta+n$ and of $m$:
\begin{equation}
m\phi+kz=2\pi(\eta+n)\frac z\tau+2\pi m\Big(\frac\phi{2\pi}-\alpha\frac z\tau\Big)=2\pi\big[(\eta+n)\theta_1+m\theta_2\big].
\label{eq:phase}
\end{equation}
The helical coordinates appear here as the variables conjugate to the two labels. A shift $\theta_1\to\theta_1+1$ multiplies every term of $\psi_{\eta\nu}$ by $e^{2\pi i(\eta+n)}=e^{2\pi i\eta}$, and $\theta_2\to\theta_2+1/N$ multiplies it by $e^{2\pi i(\nu+Nl)/N}=e^{2\pi i\nu/N}$. These are \eqref{eq:bc1} and \eqref{eq:bc2}. Conversely, a function on $D$ times $e^{-2\pi i(\eta\theta_1+\nu\theta_2)}$ has an ordinary Fourier series in $e^{2\pi i(n\theta_1+Nl\theta_2)}$, so the waves of one block are complete on $D$. The potential \eqref{eq:Vser} is the case $\eta=\nu=0$.

Let $p_1=2\pi(\eta+n)$ and $p_2=2\pi m$, so that $\partial_1$ and $\partial_2$ act on a wave as $ip_1$ and $ip_2$. Then $k=(p_1-\alpha p_2)/\tau$ and
\begin{equation}
\frac{m^2}{r^2}+k^2=\frac{p_1^2}{\tau^2}-\frac{2\alpha\,p_1p_2}{\tau^2}+\Big(\frac{\alpha^2}{\tau^2}+\frac1{4\pi^2r^2}\Big)p_2^2 .
\label{eq:symbol}
\end{equation}
With $p_1^2\to-\partial_1^2$, $p_1p_2\to-\partial_1\partial_2$, $p_2^2\to-\partial_2^2$, equation \eqref{eq:kinwave} becomes minus the operator \eqref{eq:lap} on every wave, and by completeness on every function. The volume element follows from $r\,dr\,d\phi\,dz$ and $|\partial(\phi,z)/\partial(\theta_1,\theta_2)|=|2\pi\alpha\cdot0-2\pi\cdot\tau|=2\pi\tau$. Writing $\psi=e^{2\pi i(\eta\theta_1+\nu\theta_2)}u$ with $u$ periodic on the box, the operator acting on $u$ is \eqref{eq:lap} with $\partial_1\to\partial_1+2\pi i\eta$ and $\partial_2\to\partial_2+2\pi i\nu$.

\subsection{The block and its Hermiticity}

Waves of one block with different $(n,l)$ are orthogonal on the box, since $\int_0^1e^{2\pi i(n-n')\theta_1}d\theta_1=\delta_{nn'}$ and $\int_0^{1/N}e^{2\pi iN(l-l')\theta_2}d\theta_2=\delta_{ll'}/N$. Projecting $H\psi=E\psi$ on the wave $(n,l)$ gives coupled radial equations,
\begin{equation}
-B_{nl}''-\frac{B_{nl}'}r+\Big(\frac{m^2}{r^2}+k_{nl}^2\Big)B_{nl}+\sum_{n'l'}V_{n-n',\,l-l'}(r)\,B_{n'l'}=E\,B_{nl}.
\label{eq:radial}
\end{equation}
The radial operator is symmetric with weight $r$ under the wall conditions, because $\int B^*(rB')'dr=-\int r|B'|^2dr$ and likewise for two different functions; the diagonal term is real; and the coupling matrix is Hermitian by $V_{sl}^*=V_{-s,-l}$. No face term has to be examined, because every basis function satisfies the boundary conditions by itself.

For $V=0$ and no walls, \eqref{eq:radial} is Bessel's equation, with the solution regular on the axis
\begin{equation}
\psi=J_m(\kappa r)\,e^{2\pi i[(\eta+n)\theta_1+m\theta_2]},\qquad E=\kappa^2+k^2 .
\end{equation}
For $m=4$, $n=1$, $\eta=0.3$, $\kappa=0.9$ bohr$^{-1}$, $\alpha=0.23$, $\tau=4$ bohr one has $\eta+n-\alpha m=1.3-0.92=0.38$, $k=2\pi(0.38)/4=0.596903$ bohr$^{-1}$, and $E=0.81+0.356293=1.166293$ Ry. A Cartesian finite-difference Laplacian applied to this function gives $1.16629272$ Ry, equal to the formula in all those digits.

If the region includes the axis, \eqref{eq:radial} supplies the missing condition. Without coupling between the waves, a bounded $V$ is negligible near $r=0$ against the kinetic terms; the trial form $B\sim r^\gamma$ gives $-\gamma(\gamma-1)-\gamma+m^2=0$, so $\gamma=\pm|m|$, and finite kinetic energy selects $r^{|m|}$ (for $m=0$ it excludes $\ln r$). The coupling leaves this power intact if $V$ is smooth across the axis: then $V_{sl}$ vanishes at least as fast as $r^{N|l|}$, and a wave $m'=m-Nl$ contributes to $B$ only from the order $r^{|m'|+N|l|+2}$, which is higher than $r^{|m|}$. Boundedness alone is not enough. For $V=V_0\cos3\phi$, which is discontinuous on the axis, the wave $m=0$ drives the wave $m=3$ as $r^2$ and not as $r^3$. Only $m=0$ survives on the axis, and this value belongs to $\nu=0$.

\section{What each derivation assumes}

The labels agree: applying \eqref{eq:proj} to a wave $e^{im\phi+ikz}$ uses $T_S$ and $T_C$ eigenvalues $e^{i(2\pi\alpha m+k\tau)}$ and $e^{2\pi im/N}$, which by \eqref{eq:k} are $e^{2\pi i\eta}$ and $e^{2\pi i\nu/N}$. The assumptions differ.

The first derivation needs, up to \eqref{eq:direct}, only that $H$ commutes with $T_C$ and $T_S$, and that these commute with each other so that the labels are phases and not matrices. It does not need a local potential. For an operator with kernel $K(g\mathbf x,g\mathbf y)=K(\mathbf x,\mathbf y)$, such as a nonlocal pseudopotential or an exchange operator built from a symmetric density matrix, splitting the integral into images of $D$ gives
\begin{equation}
(K\psi_{\eta\nu})(\mathbf x)=\int_D\Big[\sum_{a,b}\chi_{\eta\nu}(a,b)\,K(\mathbf x,S^aC^b\mathbf y)\Big]\psi_{\eta\nu}(\mathbf y)\,d^3y ,
\end{equation}
so the block acquires a label-dependent kernel. The shape of the walls may be anything invariant under $G$, and any tiling region may serve as $D$; the helical box is a convenience. The price is that the Laplacian and the Hermiticity need separate arguments, that the coordinates \eqref{eq:coords} are introduced by inspection, and that the method says little about the axis. There $C\mathbf x=\mathbf x$, so $\psi=e^{2\pi i\nu/N}\psi$ forces $\psi=0$ for $\nu\neq0$, but the power of $r$ is not obtained.

The second derivation needs a region invariant under all rotations about the axis and all translations along it, so that \eqref{eq:expand} has the same radial interval for every term, and a multiplicative potential with a convergent series \eqref{eq:Vser}. It never invokes commuting operators or a tiling. In return it produces the coordinates, the kinetic energy \eqref{eq:symbol} of each basis function, the behaviour at the axis, and the information that low kinetic energy requires $n\approx\alpha m-\eta$, which governs how a basis or grid must be sized.

Some limits are shared. In a self-consistent mean-field calculation the invariance of $V$ is an assumption on the solution. A density assembled as $\sum_\nu\int d\eta\sum_if_i|\psi_{i\eta\nu}|^2$ is invariant, because the phases have modulus one, so a symmetric potential reproduces itself; a lower solution with broken symmetry cannot be reached on $D$. With spin--orbit coupling the operations must rotate the spinor as well, the $N$-th power of the cyclic operation is then $-1$, and $\nu$ runs over half-integers. A uniform electric field along the axis breaks the invariance under $S$. A uniform field across the axis breaks the invariance under $C$ for $N>1$, and under $S$ unless $\alpha$ is an integer. A uniform axial magnetic field in the symmetric gauge preserves both operations, but makes $H$ complex.

\section{Relations among the labels}

Time reversal: since $H$ is real, $\psi^*$ is a solution with the same energy and conjugate phases, so $E(\eta,\nu)=E(-\eta,N-\nu)$. In a magnetic field $H$ is complex, and the relation is no longer guaranteed.

Choice of generator: $S'=SC^{-1}$ generates the same group with $C$, rises by $\tau$ and turns by $\alpha'=\alpha-1/N$. A state with labels $(\eta,\nu)$ has $\psi(S'\mathbf x)=e^{2\pi i(\eta-\nu/N)}\psi(\mathbf x)$, hence
\begin{equation}
E(\eta,\nu;\alpha)=E(\eta-\nu/N,\nu;\alpha-1/N).
\label{eq:relabel}
\end{equation}
The twist is defined only modulo $1/N$, and the origin of $\eta$ in a block with $\nu\ne0$ depends on the choice made.

Mirror image: let $M$ send $z\to-z$ and write $S_\alpha$ for the screw. Then $MS_\alpha M$ turns by $+2\pi\alpha$ and descends by $\tau$, which is $S_{-\alpha}^{-1}$. The function $\psi'(\mathbf x)=\psi(M\mathbf x)$ solves the mirrored problem, and $\psi'(S_{-\alpha}^{-1}\mathbf x)=\psi(MS_{-\alpha}^{-1}\mathbf x)=\psi(S_\alpha M\mathbf x)=e^{2\pi i\eta}\psi'(\mathbf x)$. So $\psi'$ has label $-\eta$ with respect to $S_{-\alpha}$, while $M$ commutes with $C$:
\begin{equation}
E(\eta,\nu;\alpha)=E_{\rm mirror}(-\eta,\nu;-\alpha).
\label{eq:mirror}
\end{equation}
If the structure equals its own mirror image up to a rigid shift and $G$ contains all its rotations and screws about the axis, $S_{-\alpha}$ must be $S_\alpha C^{-b}$, so $b=2N\alpha$ is an integer. Applying \eqref{eq:relabel} $b$ times to the right side of \eqref{eq:mirror} then gives $E(\eta,\nu)=E(2\alpha\nu-\eta,\nu)$. If the mirror plane contains the axis instead, $\sigma:\phi\to-\phi$ obeys $\sigma S_{-\alpha}=S_\alpha\sigma$ and $\sigma C=C^{-1}\sigma$, so $\psi(\sigma\mathbf x)$ has labels $(\eta,N-\nu)$ with respect to $S_{-\alpha}$ and $C$; time reversal turns these into $(-\eta,\nu)$, and the same condition on $b$ and the same symmetry follow. An achiral structure labelled with its full group $G$ has bands symmetric about $\eta=\alpha\nu$, which need not be $\eta=0$; with labels taken from a subgroup this symmetry can fail. An inequality $E(\eta,\nu)\ne E(-\eta,\nu)$ therefore does not by itself prove chirality.

Translational period: $S^aC^b$ is a pure translation when $a\alpha+b/N$ is an integer, which can be arranged by some $b$ exactly when $aN\alpha$ is an integer. The smallest $a$ is the denominator of $N\alpha$ in lowest terms, the cell holds $aN$ domains, and the ordinary Bloch wave number $K$ obeys $e^{iKa\tau}=\chi_{\eta\nu}(a,b)$.

Lowest level: write a state of block $(\eta,\nu)$ as $|\psi|e^{i\beta}$. Then $|\nabla\psi|^2=|\nabla|\psi||^2+|\psi|^2|\nabla\beta|^2$, and $|\psi|$ obeys the conditions of block $(0,0)$ with the same norm and potential energy. The variational principle gives $E_1(0,0)\le E_1(\eta,\nu)$ for a local potential.

\section{Exact block form on a grid}

\subsection{The ring}

On the ring only the term $(4\pi^2R^2)^{-1}\partial_2^2=R^{-2}\partial_\phi^2$ of \eqref{eq:lap} remains. Take $n_g$ points per cell, $\phi_i=2\pi i/(Nn_g)$, spacing $h=2\pi R/(Nn_g)$, indices modulo $Nn_g$, and
\begin{equation}
(H\psi)_i=-\frac{\psi_{i+1}-2\psi_i+\psi_{i-1}}{h^2}+V_i\psi_i,\qquad V_{i+n_g}=V_i .
\end{equation}
The grid is mapped onto itself by $C$, which acts as the permutation $(T\psi)_i=\psi_{i+n_g}$. Since $H_{i+n_g,i'+n_g}=H_{ii'}$, $T$ commutes with $H$, and the first derivation applies word for word with the projectors $P_\nu$.

The analogue of the second derivation is a direct computation. Write $i=cn_g+j$ with cell $c$ and position $j=0,\dots,n_g-1$, and define $Nn_g\times n_g$ matrices
\begin{equation}
(U_\nu)_{cn_g+j,\;j'}=\frac1{\sqrt N}e^{2\pi i\nu c/N}\delta_{jj'} .
\end{equation}
By \eqref{eq:orth}, $U_{\nu'}^\dagger U_\nu=\delta_{\nu\nu'}1$, so $U=(U_0,\dots,U_{N-1})$ is unitary. The element of $U_\nu U_\nu^\dagger$ between $(c,j)$ and $(c',j')$ is $N^{-1}e^{-2\pi i\nu(c'-c)/N}\delta_{jj'}$, which is that of $P_\nu$, because $T^b$ connects row $c$ to column $c'=c+b$. The invariance of $H$ means $H_{c'n_g+j',\,cn_g+j}=h^{(d)}_{j'j}$ with $d=c-c'$. Substituting $c=c'+d$,
\begin{equation}
(U_{\nu'}^\dagger HU_\nu)_{j'j}=\frac1N\sum_{c'}e^{2\pi i(\nu-\nu')c'/N}\sum_dh^{(d)}_{j'j}e^{2\pi i\nu d/N}=\delta_{\nu\nu'}\sum_dh^{(d)}_{j'j}\,e^{2\pi i\nu d/N}.
\label{eq:ringblock}
\end{equation}
For the three-point stencil $h^{(0)}$ is the tridiagonal matrix inside one cell, $h^{(+1)}$ has the single element $-1/h^2$ at $(n_g-1,0)$, linking the last point of a cell to the first of the next, and $h^{(-1)}$ has it at $(0,n_g-1)$. The block is the tridiagonal matrix with corners
\begin{equation}
H^{(\nu)}_{n_g-1,\,0}=-\frac{e^{2\pi i\nu/N}}{h^2},\qquad H^{(\nu)}_{0,\,n_g-1}=-\frac{e^{-2\pi i\nu/N}}{h^2},
\end{equation}
which is the stencil with the missing neighbours supplied by $\psi_{n_g}=e^{2\pi i\nu/N}\psi_0$ and $\psi_{-1}=e^{-2\pi i\nu/N}\psi_{n_g-1}$. The two corners are the discrete form of the value and derivative conditions, and they are conjugates of each other. Nothing in \eqref{eq:ringblock} refers to small $h$: the block form is exact at any spacing and for any stencil width, provided the number of points is a multiple of $N$.

For $V=0$ the vector $\psi_i=e^{2\pi imi/(Nn_g)}$ has $T$ eigenvalue $e^{2\pi im/N}$, so it lies in the block $\nu\equiv m$, with energy
\begin{equation}
E_m=\frac{2-2\cos(2\pi m/Nn_g)}{h^2}=k^2-\frac{k^4h^2}{12}+\frac{k^6h^4}{360}-\dots,\qquad k=\frac mR .
\label{eq:freering}
\end{equation}
With a smooth potential, first-order perturbation theory in the $h^2$ term gives the error $-(h^2/12)\langle k^4\rangle$, which at leading order in $h$ is negative for every state except a constant one, where it vanishes.

A term $\delta\cos\phi$ breaks the symmetry. It is diagonal on the grid, with $\phi_{cn_g+j}=\phi_j+2\pi c/N$, and
\begin{equation}
(U_{\nu'}^\dagger\,\delta\cos\phi\;U_\nu)_{jj}=\frac\delta{2N}\sum_c\Big[e^{i\phi_j}e^{2\pi i(\nu-\nu'+1)c/N}+e^{-i\phi_j}e^{2\pi i(\nu-\nu'-1)c/N}\Big].
\end{equation}
The sums give $\frac\delta2e^{i\phi_j}$ for $\nu'=\nu+1$, $\frac\delta2e^{-i\phi_j}$ for $\nu'=\nu-1$, and zero otherwise, for $N>2$.

The second derivation has reproduced the blocks from cylindrical waves, the assumptions and label relations have been set out, and the block form on the ring grid has been shown to be exact at any spacing. The grid on the helical surface and the two model calculations remain.
